# Chemical vapour transport: when unit equilibrium constant gives the largest pressure difference: a numerical check

```python
# Result under test: for A(solid) + B(gas) = C(gas) at total pressure P,
# a small temperature difference dT changes the equilibrium pressure of C by
#   P * K/(1+K)^2 * H*dT/(k*T^2),
# largest in size at K = 1 when T, dT, P and H are fixed.
# Solid moves hot -> cold for H > 0 and cold -> hot for H < 0.
# H, S: reaction enthalpy (eV) and entropy (eV/K) per formula unit;
# K = P_C/P_B; x = P_C/P; k: Boltzmann constant (eV/K); pressures in Torr.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

k = const.k / const.e
TORR = const.atm / 760.0


def gibbs(x, T, H, S):
    """Gibbs energy / kT of solid plus one gas molecule, converted fraction x."""
    return x * (H - T * S) / (k * T) + x * np.log(x) + (1 - x) * np.log(1 - x)


def fraction(T, H, S):
    """Equilibrium x from the balance of chemical potentials, by root search."""
    def affinity(x):
        return (H - T * S) / (k * T) + np.log(x) - np.log1p(-x)
    return brentq(affinity, 1e-14, 1 - 1e-14, xtol=1e-18, rtol=1e-14)


def ln_K(T, H, S):
    return -H / (k * T) + S / k


def difference(T_cold, T_hot, H, S):
    return fraction(T_hot, H, S) - fraction(T_cold, H, S)


def finite_formula(T_cold, T_hot, H, S):
    a, b = ln_K(T_cold, H, S), ln_K(T_hot, H, S)
    return np.sinh((b - a) / 2) / (np.cosh((a + b) / 2) + np.cosh((b - a) / 2))


def best(function, low, high):
    """Position of the largest absolute value of a function in an interval."""
    return minimize_scalar(lambda z: -abs(function(z)), bounds=(low, high),
                           method="bounded", options={"xatol": 1e-10}).x


# Model example
P, T, T_cold, T_hot = 760.0, 1000.0, 975.0, 1025.0
dT = T_hot - T_cold
H, S = 0.5, 0.5e-3

# Gibbs minimum against K/(1+K)
for temp, h, s in [(T_cold, H, S), (T_hot, H, S), (800., H, S), (900., -H, -S)]:
    minimum = minimize_scalar(gibbs, args=(temp, h, s), method="bounded",
                              bounds=(1e-9, 1 - 1e-9),
                              options={"xatol": 1e-11}).x
    K_value = np.exp(ln_K(temp, h, s))
    assert abs(minimum - K_value / (1 + K_value)) < 1e-6

# Gibbs-Helmholtz relation with a temperature-dependent enthalpy
c_reaction = -1.0 * k


def H_var(temp):
    return H + c_reaction * (temp - T)


def S_var(temp):
    return S + c_reaction * np.log(temp / T)


for temp in (800.0, 1100.0):
    slope = (ln_K(temp + .1, H_var(temp + .1), S_var(temp + .1))
             - ln_K(temp - .1, H_var(temp - .1), S_var(temp - .1))) / .2
    assert abs(slope / (H_var(temp) / (k * temp**2)) - 1) < 1e-6

# Small-difference law away from K = 1 and for both enthalpy signs
for h, s in [(H, S), (H, 0.3e-3), (-H, -S), (-H, -0.7e-3)]:
    K_value = np.exp(ln_K(T, h, s))
    law = K_value / (1 + K_value)**2 * h * 0.2 / (k * T**2)
    assert abs(difference(T - .1, T + .1, h, s) / law - 1) < 1e-5
linear = H * dT / (4 * k * T**2)
direct = difference(T_cold, T_hot, H, S)
err_full = direct / linear - 1
err_half = difference(T - dT/4, T + dT/4, H, S) / (linear / 2) - 1
assert abs(err_full / err_half - 4) < 0.1

# Finite difference formula and its maximum at fixed H and end temperatures
for h, s in [(H, S), (H, 0.2e-3), (-H, -0.6e-3)]:
    assert np.isclose(difference(400., 1500., h, s),
                      finite_formula(400., 1500., h, s), rtol=1e-9)
T_harm = 2 * T_cold * T_hot / (T_cold + T_hot)
S_best = best(lambda s: difference(T_cold, T_hot, H, s), 0.1e-3, 1.0e-3)
# Position of a flat maximum is less precise than its value.
assert abs(ln_K(T_harm, H, S_best)) < 1e-4
log_gap = H * dT / (k * T_cold * T_hot)
top = difference(T_cold, T_hot, H, S_best)
assert abs(top / np.tanh(log_gap / 4) - 1) < 1e-8
S_small = best(lambda s: difference(T - .5, T + .5, H, s), 0.1e-3, 1.0e-3)
assert abs(np.exp(ln_K(T, H, S_small)) - 1) < 1e-3


# Direction: two chambers with reversible surface reaction and slow gas exchange
def solid_gain_cold(h, s, exchange=1e-3, dt=0.05, steps=6000):
    K_ends = np.exp(ln_K(np.array([T_cold, T_hot]), h, s))
    x, solid, start = np.array([0.5, 0.5]), np.zeros(2), None
    for step in range(steps):
        if step == steps // 2:
            start = solid.copy()
        dissolve = K_ends * (1 - x) - x
        flow = exchange * (x[1] - x[0])
        solid = solid - dissolve * dt
        x = x + dt * (dissolve + np.array([flow, -flow]))
    return (solid - start)[0] / (dt * (steps - steps // 2)) / exchange


gain_endo, gain_exo = solid_gain_cold(H, S), solid_gain_cold(-H, -S)
assert gain_endo > 0 > gain_exo
assert abs(gain_endo / direct - 1) < 0.01
assert abs(gain_exo / difference(T_cold, T_hot, -H, -S) - 1) < 0.01

# Other comparisons: tune temperature, or tune enthalpy at fixed entropy
tuned = []
for h, s in [(H, S), (-H, -S)]:
    T_opt = best(lambda t: difference(t - .5, t + .5, h, s), 400., 2000.)
    K_opt = np.exp(ln_K(T_opt, h, s))
    assert abs((1 - K_opt) / (1 + K_opt) - 2 * k * T_opt / h) < 1e-3
    tuned.append((T_opt, K_opt))
gain_T = (difference(tuned[0][0] - .5, tuned[0][0] + .5, H, S)
          / difference(T - .5, T + .5, H, S))
H_opt = best(lambda h: difference(T - .5, T + .5, h, S), 0.2, 1.0)
K_H = np.exp(ln_K(T, H_opt, S))
assert abs((1 - K_H) / (1 + K_H) - k * T / H_opt) < 1e-3


# Different stoichiometry: A + B = 2C, q = K * standard pressure / P
def fraction_two(log_q):
    return brentq(lambda x: x*x - np.exp(log_q) * (1 - x), 0, 1, xtol=1e-15)


q_best = np.exp(best(lambda u: fraction_two(u + .001) - fraction_two(u - .001),
                     -4., 4.))
assert abs(q_best - (2 * np.sqrt(2) - 2)) < 1e-3

# Neglected heat capacity of reaction
with_heat = (fraction(T_hot, H_var(T_hot), S_var(T_hot))
             - fraction(T_cold, H_var(T_cold), S_var(T_cold)))

# Neglected dissociation I2 = 2 I; rough molecular inputs
D_iodine, vib_iodine, r_iodine, mass_u = 1.5, 0.027, 0.27e-9, 127.0
mass = mass_u * const.atomic_mass
B_rot = const.hbar**2 / (mass * r_iodine**2) / const.e


def dissociation_constant(temp):
    """P_I^2 / P_I2 in Torr from ideal-gas partition functions."""
    thermal = const.k * temp
    def translation(m):
        return (2 * np.pi * m * thermal / const.h**2)**1.5
    rotation = k * temp / (2 * B_rot)
    vibration = 1 / (1 - np.exp(-vib_iodine / (k * temp)))
    return ((4 * translation(mass))**2 * thermal
            * np.exp(-D_iodine / (k * temp))
            / (translation(2 * mass) * rotation * vibration) / TORR)


J = np.arange(2000)
rot_sum = np.sum((2*J + 1) * np.exp(-B_rot * J * (J + 1) / (k * T))) / 2
assert abs(rot_sum / (k * T / (2 * B_rot)) - 1) < 1e-3


def dissociated(temp):
    K_value, K_dis = np.exp(ln_K(temp, H, S)), dissociation_constant(temp)
    P_B = brentq(lambda p: p * (1 + K_value) + np.sqrt(K_dis * p) - P, 0, P)
    P_C, P_atom = K_value * P_B, np.sqrt(K_dis * P_B)
    return P_C, P_atom, P_C / (P_B + P_C + P_atom / 2)


C_cold, atom_cold, sol_cold = dissociated(T_cold)
C_hot, atom_hot, sol_hot = dissociated(T_hot)

# Platinum in oxygen, rough inputs
H_Pt, S_Pt, Tc_Pt, Th_Pt = 1.7, 0.5 * k, 1475.0, 1525.0
T_Pt = (Tc_Pt + Th_Pt) / 2
diff_Pt = difference(Tc_Pt, Th_Pt, H_Pt, S_Pt)
assert np.isclose(diff_Pt, finite_formula(Tc_Pt, Th_Pt, H_Pt, S_Pt), rtol=1e-6)
gap_Pt = H_Pt * (Th_Pt - Tc_Pt) / (k * Tc_Pt * Th_Pt)
ceiling_Pt = np.tanh(gap_Pt / 4)
Th_mean_Pt = 2 * Tc_Pt * Th_Pt / (Tc_Pt + Th_Pt)
assert np.isclose(difference(Tc_Pt, Th_Pt, H_Pt, H_Pt / Th_mean_Pt),
                  ceiling_Pt, rtol=1e-9)
shift_Pt = difference(Tc_Pt, Th_Pt, H_Pt - 0.1, S_Pt) / diff_Pt
E_sub, T_boil = 5.8, 4100.0
vapour_Pt = 760 * np.exp(-E_sub / k * (1 / T_Pt - 1 / T_boil))

print(f"Model: total pressure {P:.0f} Torr, ends {T_cold:.0f} and {T_hot:.0f} K")
print(f"Enthalpy {H:.2f} eV, entropy {S*1e3:.2f} meV/K = {S/k:.2f} k")
print(f"Thermal energy kT at {T:.0f} K: {k*T:.5f} eV")
for temp in (T_cold, T, T_hot):
    print(f"K at {temp:.0f} K: {np.exp(ln_K(temp, H, S)):.4f}; "
          f"P_C = {P*fraction(temp, H, S):.2f} Torr")
print(f"Pressure difference, linear law: {P*linear:.3f} Torr")
print(f"Pressure difference, direct: {P*direct:.3f} Torr")
print(f"Direct minus linear, relative: {100*err_full:.3f} %")
print(f"Log K difference d: {log_gap:.4f}; d/4 = {log_gap/4:.4f}")
print(f"Harmonic mean temperature: {T_harm:.3f} K")
print(f"Best entropy at fixed enthalpy: {S_best*1e3:.4f} meV/K")
print(f"Largest finite difference: {P*top:.3f} Torr")
print("Same enthalpy and ends, K set at harmonic mean temperature:")
for K_set in (0.01, 0.1, 1.0, 10.0, 100.0):
    s_set = H / T_harm + k * np.log(K_set)
    value = difference(T_cold, T_hot, H, s_set)
    print(f"  K = {K_set:g}: {P*value:.3f} Torr, {value/top:.4f} of best")
print(f"Exothermic mirror, P_C hot minus cold: "
      f"{P*difference(T_cold, T_hot, -H, -S):.3f} Torr")
print(f"Cold solid gain / exchange rate, endothermic: {gain_endo:.5f}")
print(f"Cold solid gain / exchange rate, exothermic: {gain_exo:.5f}")
print(f"Tuning T, endothermic: T = {tuned[0][0]:.1f} K, K = {tuned[0][1]:.4f}")
print(f"Tuning T, exothermic: T = {tuned[1][0]:.1f} K, K = {tuned[1][1]:.4f}")
print(f"Gain from tuning T relative to {T:.0f} K: factor {gain_T:.4f}")
print(f"Tuning enthalpy: H = {H_opt:.4f} eV, K = {K_H:.4f}")
print(f"A + B = 2C: best K*P0/P = {q_best:.4f}")
print(f"Reaction heat capacity {c_reaction/k:.0f} k changes difference by "
      f"{P*(with_heat-direct):.4f} Torr")
print(f"Rough I2 inputs: {D_iodine} eV bond, {vib_iodine} eV vibration, "
      f"{r_iodine*1e9:.2f} nm")
print(f"I2 dissociation constant at {T:.0f} K: "
      f"{dissociation_constant(T):.2f} Torr")
print(f"Iodine atom pressure, cold and hot: {atom_cold:.1f}, {atom_hot:.1f} Torr")
print(f"P_C difference with dissociation: {C_hot-C_cold:.2f} Torr")
print(f"Dissolved ratio C/(all I2 units), cold, hot: {sol_cold:.4f}, {sol_hot:.4f}")
print(f"Dissolved ratio difference: {sol_hot-sol_cold:.5f}; "
      f"without dissociation {direct:.5f}")
print(f"Pt + O2, rough: H = {H_Pt} eV, S = {S_Pt/k:.1f} k, "
      f"P = {P:.0f} Torr")
print(f"Pt ends: {Tc_Pt:.0f} and {Th_Pt:.0f} K; K at {T_Pt:.0f} K = "
      f"{np.exp(ln_K(T_Pt, H_Pt, S_Pt)):.1e}")
print(f"PtO2 pressure difference: {P*diff_Pt:.1e} Torr")
print(f"Ceiling for same enthalpy: {P*ceiling_Pt:.0f} Torr; "
      f"fraction reached {diff_Pt/ceiling_Pt:.1e}")
print(f"Entropy needed for K = 1: {H_Pt/(k*Th_mean_Pt):.1f} k")
print(f"Pt enthalpy lower by 0.1 eV: difference times {shift_Pt:.1f}")
print(f"Rough Pt sublimation inputs: {E_sub} eV, boiling near {T_boil:.0f} K")
print(f"Pt metal vapour pressure at {T_Pt:.0f} K: about {vapour_Pt:.0e} Torr")
print("tests ok")
```

Running it gives:

```
Model: total pressure 760 Torr, ends 975 and 1025 K
Enthalpy 0.50 eV, entropy 0.50 meV/K = 5.80 k
Thermal energy kT at 1000 K: 0.08617 eV
K at 975 K: 0.8618; P_C = 351.78 Torr
K at 1000 K: 1.0000; P_C = 380.00 Torr
K at 1025 K: 1.1520; P_C = 406.84 Torr
Pressure difference, linear law: 55.121 Torr
Pressure difference, direct: 55.059 Torr
Direct minus linear, relative: -0.113 %
Log K difference d: 0.2903; d/4 = 0.0726
Harmonic mean temperature: 999.375 K
Best entropy at fixed enthalpy: 0.5003 meV/K
Largest finite difference: 55.059 Torr
Same enthalpy and ends, K set at harmonic mean temperature:
  K = 0.01: 2.170 Torr, 0.0394 of best
  K = 0.1: 18.266 Torr, 0.3317 of best
  K = 1: 55.059 Torr, 1.0000 of best
  K = 10: 18.266 Torr, 0.3317 of best
  K = 100: 2.170 Torr, 0.0394 of best
Exothermic mirror, P_C hot minus cold: -55.059 Torr
Cold solid gain / exchange rate, endothermic: 0.07237
Cold solid gain / exchange rate, exothermic: -0.07237
Tuning T, endothermic: T = 900.4 K, K = 0.5263
Tuning T, exothermic: T = 900.4 K, K = 1.9001
Gain from tuning T relative to 1000 K: factor 1.1147
Tuning enthalpy: H = 0.5284 eV, K = 0.7196
A + B = 2C: best K*P0/P = 0.8284
Reaction heat capacity -1 k changes difference by 0.0039 Torr
Rough I2 inputs: 1.5 eV bond, 0.027 eV vibration, 0.27 nm
I2 dissociation constant at 1000 K: 3.87 Torr
Iodine atom pressure, cold and hot: 30.9, 44.7 Torr
P_C difference with dissociation: 45.42 Torr
Dissolved ratio C/(all I2 units), cold, hot: 0.4533, 0.5191
Dissolved ratio difference: 0.06583; without dissociation 0.07245
Pt + O2, rough: H = 1.7 eV, S = 0.5 k, P = 760 Torr
Pt ends: 1475 and 1525 K; K at 1500 K = 3.2e-06
PtO2 pressure difference: 1.1e-03 Torr
Ceiling for same enthalpy: 83 Torr; fraction reached 1.3e-05
Entropy needed for K = 1: 13.2 k
Pt enthalpy lower by 0.1 eV: difference times 2.0
Rough Pt sublimation inputs: 5.8 eV, boiling near 4100 K
Pt metal vapour pressure at 1500 K: about 3e-10 Torr
tests ok
```
